# The Hellmann–Feynman theorem and inverse radial moments

The slope of an energy eigenvalue with respect to a parameter equals the expectation value of the derivative of the Hamiltonian with respect to that parameter. We prove this theorem and use it to obtain $\langle 1/r\rangle$ and $\langle 1/r^2\rangle$ for the Coulomb bound states from their energies. We then take the position of a nucleus as the parameter and find the force on the protons in $\mathrm{H}_2^+$.

## 1. The theorem

### Premises

Let $H(\lambda)$ be a family of Hamiltonians that depends on a real parameter $\lambda$. The scalar product is antilinear in its first argument and does not depend on $\lambda$. For each $\lambda$ in an open interval, let there be a normalised eigenstate with real energy,

$$H(\lambda)\psi_\lambda=E(\lambda)\psi_\lambda,\qquad \langle\psi_\lambda|\psi_\lambda\rangle=1. \tag{1}$$

We make three assumptions, in which $\mu$ is a neighbouring value of the parameter.

**(a) Continuity.** The states form a continuous branch: $\|\psi_\mu-\psi_\lambda\|\to0$ as $\mu\to\lambda$.

**(b) Symmetry.** The Hamiltonian can be moved across the scalar product of neighbouring states:

$$\langle\psi_\lambda|H(\lambda)\psi_\mu\rangle=\langle H(\lambda)\psi_\lambda|\psi_\mu\rangle .$$

This holds if all the $H(\lambda)$ are self-adjoint on one common domain. For a differential operator we read the two sides as integrals, and (b) then requires that they converge and that the boundary terms of the integration by parts vanish.

**(c) Differentiability.** The difference quotient of the Hamiltonian has the limit

$$\lim_{\mu\to\lambda}\Big\langle\psi_\lambda\Big|\frac{H(\mu)-H(\lambda)}{\mu-\lambda}\,\psi_\mu\Big\rangle=\Big\langle\psi_\lambda\Big|\frac{\partial H}{\partial\lambda}\,\psi_\lambda\Big\rangle ,$$

and this limit is finite.

For a linear family $H=H_0+\lambda W$, with $W$ symmetric and the states in its domain, (c) follows from (a). The left side is then the limit of $\langle W\psi_\lambda|\psi_\mu\rangle$, which by the Schwarz inequality differs from $\langle W\psi_\lambda|\psi_\lambda\rangle$ by at most $\|W\psi_\lambda\|\,\|\psi_\mu-\psi_\lambda\|$.

### Proof

The eigenvalue equation at $\mu$, multiplied from the left by $\psi_\lambda$, gives

$$\langle\psi_\lambda|H(\mu)\psi_\mu\rangle=E(\mu)\langle\psi_\lambda|\psi_\mu\rangle .$$

Premise (b), the eigenvalue equation at $\lambda$ and the reality of the energy give

$$\langle\psi_\lambda|H(\lambda)\psi_\mu\rangle=E(\lambda)\langle\psi_\lambda|\psi_\mu\rangle .$$

Subtracting, we obtain an identity for a finite change of the parameter:

$$[E(\mu)-E(\lambda)]\,\langle\psi_\lambda|\psi_\mu\rangle=\langle\psi_\lambda|[H(\mu)-H(\lambda)]\psi_\mu\rangle . \tag{2}$$

By (a) the overlap tends to 1 as $\mu\to\lambda$, so it is nonzero for $\mu$ close to $\lambda$. Divide (2) by the overlap and by $\mu-\lambda$. By (c) the right side then has a limit. Hence $E$ is differentiable, and

$$\boxed{\;\frac{dE}{d\lambda}=\Big\langle\psi_\lambda\Big|\frac{\partial H}{\partial\lambda}\,\psi_\lambda\Big\rangle\;} \tag{3}$$

This is the **Hellmann–Feynman theorem**. It applies to excited states as well as to the ground state, since the position of $E$ in the spectrum did not enter the proof.

### The role of the eigenvalue equation

No derivative of the state appears in (3). To see why, take any normalised, differentiable family $\chi_\lambda$ with mean energy $\bar E=\langle\chi|H\chi\rangle$. Suppose that the product rule applies and that $H$ can be moved across the scalar product. Then

$$\frac{d\bar E}{d\lambda}=\langle\chi|(\partial_\lambda H)\chi\rangle+2\,\mathrm{Re}\,\langle\partial_\lambda\chi|H\chi\rangle .$$

Differentiating the normalisation gives $\mathrm{Re}\,\langle\partial_\lambda\chi|\chi\rangle=0$, so we may replace $H$ by $H-\bar E$ in the last term:

$$\frac{d\bar E}{d\lambda}=\langle\chi|(\partial_\lambda H)\chi\rangle+2\,\mathrm{Re}\,\langle\partial_\lambda\chi|(H-\bar E)\chi\rangle . \tag{4}$$

The change of the state enters through the residual $(H-\bar E)\chi$. For an eigenstate the residual is zero, and (4) reduces to (3). For a trial function the last term need not vanish.

### Degenerate levels

Suppose that several continuous branches $\psi^{(j)}_\lambda$ have the same energy at $\lambda_0$ and are orthonormal there. Let (b) and (c) also hold between different branches. Repeat the proof with branch $j$ at $\lambda_0$ on the left and branch $k$ at $\mu$ on the right. The overlap now tends to $\delta_{jk}$, so at $\lambda_0$

$$\langle\psi^{(j)}|(\partial_\lambda H)\psi^{(k)}\rangle=\delta_{jk}\,\frac{dE_k}{d\lambda}.$$

The continuous branches therefore diagonalise $\partial_\lambda H$ in the degenerate subspace that they span, and their slopes are its eigenvalues there. In a normalised superposition $\sum_j c_j\psi^{(j)}$ the expectation value of $\partial_\lambda H$ is the weighted mean $\sum_j|c_j|^2\,dE_j/d\lambda$.

### The theorem in a finite basis

Expand a trial function in finitely many linearly independent functions $\phi_a$ with coefficients $c_a$. Making the mean energy stationary gives the Ritz equations

$$(\mathsf H-\bar E\,\mathsf S)\,c=0,\qquad c^\dagger\mathsf S\,c=1,$$

where $\mathsf H_{ab}=\langle\phi_a|H\phi_b\rangle$ and $\mathsf S_{ab}=\langle\phi_a|\phi_b\rangle$ are Hermitian matrices. If they are continuously differentiable in $\lambda$ and the root $\bar E$ is simple, the implicit function theorem makes $\bar E$ and $c$ differentiable, with a suitable choice of phase. With a prime for $d/d\lambda$,

$$(\mathsf H'-\bar E\,\mathsf S'-\bar E'\,\mathsf S)\,c+(\mathsf H-\bar E\,\mathsf S)\,c'=0 .$$

Multiply from the left by $c^\dagger$. The last term drops out by the adjoint of the Ritz equations, which leaves

$$\frac{d\bar E}{d\lambda}=c^\dagger(\mathsf H'-\bar E\,\mathsf S')\,c . \tag{5}$$

The derivatives in (5) are those of the matrix elements, so they include any dependence of the basis functions on $\lambda$.

## 2. Inverse moments in the Coulomb problem

### The radial Hamiltonian

Consider a nonrelativistic electron of mass $m_e$ and charge $-e$, with spin ignored, bound to a fixed point nucleus of charge $Ze$. We use SI units and define

$$\kappa=\frac{e^2}{4\pi\varepsilon_0},\qquad a_0=\frac{\hbar^2}{m_e\kappa},\qquad E_h=\frac{\kappa}{a_0}=\frac{\hbar^2}{m_ea_0^2}.$$

Write a state of definite angular momentum as $u(r)Y_{lm}(\theta,\varphi)/r$, with $Y_{lm}$ normalised on the unit sphere and $u$ real. Then $\int_0^\infty u^2\,dr=1$ and $\langle r^{-s}\rangle=\int_0^\infty u^2r^{-s}\,dr$, and $u$ is an eigenfunction of

$$H(Z,l)=-\frac{\hbar^2}{2m_e}\frac{d^2}{dr^2}+\frac{\hbar^2\,l(l+1)}{2m_er^2}-\frac{Z\kappa}{r}. \tag{6}$$

For an atom $Z$ and $l$ are integers, but (6) defines an ordinary differential equation for real values too. We take any real $Z>0$ and $l>-\tfrac12$ and impose the boundary condition $u\propto r^{l+1}$ as $r\to0$. Every physical value, $l=0$ included, is then an interior point of the parameter range. To differentiate the energy we need the spectrum on this whole range.

### The spectrum for real $Z$ and $l$

For a negative energy put

$$E=-\frac{\hbar^2k^2}{2m_e},\qquad \rho=2kr,\qquad \nu=\frac{Z}{ka_0},$$

with $k>0$. Dividing the eigenvalue equation by $-2\hbar^2k^2/m_e$ gives

$$\frac{d^2u}{d\rho^2}+\Big[-\frac14+\frac{\nu}{\rho}-\frac{l(l+1)}{\rho^2}\Big]u=0 .$$

The substitution $u=\rho^{l+1}e^{-\rho/2}w(\rho)$ turns this into Kummer's equation,

$$\rho\,w''+(2l+2-\rho)\,w'+(\nu-l-1)\,w=0 .$$

The boundary condition selects the power series $w=\sum_jb_j\rho^j$ with $b_0\neq0$. Equating the coefficients of each power gives

$$b_{j+1}=\frac{j+l+1-\nu}{(j+1)(j+2l+2)}\,b_j .$$

The sum is proportional to the confluent hypergeometric function ${}_1F_1(l+1-\nu;2l+2;\rho)$. If the series does not terminate, this function grows as $e^{\rho}\rho^{-l-1-\nu}$ at large $\rho$, and $u$ cannot be normalised. A bound state therefore requires $\nu=n_r+l+1$ with $n_r=0,1,2,\dots$, and $w$ is then proportional to the Laguerre polynomial $L_{n_r}^{2l+1}$. Thus

$$E(Z,l)=-\frac{Z^2E_h}{2(n_r+l+1)^2},\qquad u\propto\rho^{l+1}e^{-\rho/2}L_{n_r}^{2l+1}(\rho). \tag{7}$$

No step required $Z$ or $l$ to be an integer. At integer $l$ the number $\nu$ is the principal quantum number, $n=n_r+l+1$.

The integer $n_r$ is the degree of the polynomial and stays fixed along a continuous branch. Consequently $n$ changes with $l$, and $\partial n/\partial l=1$.

### Checking the premises

Let $u$ and $v$ be the normalised solutions with the same $n_r$ at parameters $(Z,l)$ and $(\tilde Z,\tilde l)$. With $H=H(Z,l)$, two integrations by parts give

$$\int_0^\infty[u\,Hv-(Hu)\,v]\,dr=-\frac{\hbar^2}{2m_e}\Big[u\frac{dv}{dr}-v\frac{du}{dr}\Big]_0^\infty .$$

The bracket vanishes exponentially at infinity. Near the origin it is at most of order $r^{l+\tilde l+1}$, which tends to zero because $l+\tilde l>-1$. The most singular integrand behaves as $r^{l+\tilde l}$, which is integrable for the same reason. This proves (b).

The functions in (7) depend continuously on $Z$ and $l$ at each $r$. For parameters in a small closed neighbourhood of $(Z,l)$ they obey a common bound

$$|u(r)|\le C\,r^{l_0+1}e^{-k_0r},$$

with constants $C$, $l_0>-\tfrac12$ and $k_0>0$. The products $uv$, $uv/r$ and $uv/r^2$ are then bounded by fixed integrable functions. By dominated convergence their integrals are continuous in the parameters. Continuity of the first integral gives (a). The difference quotients of (6) are multiples of $1/r$ and $1/r^2$ with continuous coefficients, so continuity of the other two gives (c).

### Varying the charge

At fixed $l$ and $n_r$, equations (6) and (7) give

$$\frac{\partial H}{\partial Z}=-\frac{\kappa}{r},\qquad \frac{\partial E}{\partial Z}=-\frac{ZE_h}{n^2}.$$

The theorem (3) states that $\kappa\langle1/r\rangle=ZE_h/n^2$. Since $E_h=\kappa/a_0$,

$$\boxed{\;\Big\langle\frac1r\Big\rangle=\frac{Z}{n^2a_0}\;} \tag{8}$$

At given $n$ this moment does not depend on $l$. The mean potential energy is $\langle V\rangle=-Z\kappa\langle1/r\rangle=-Z^2E_h/n^2=2E$. The mean kinetic energy, including the centrifugal term, is therefore $\langle T\rangle=E-\langle V\rangle=-E$. Together these give the virial relation $2\langle T\rangle+\langle V\rangle=0$.

### Varying the angular momentum

At fixed $Z$ and $n_r$,

$$\frac{\partial H}{\partial l}=\frac{\hbar^2(2l+1)}{2m_er^2},\qquad \frac{\partial E}{\partial l}=\frac{Z^2E_h}{(n_r+l+1)^3}=\frac{Z^2E_h}{n^3}.$$

With $\hbar^2/m_e=E_ha_0^2$, the theorem reads

$$E_ha_0^2\,\big(l+\tfrac12\big)\Big\langle\frac1{r^2}\Big\rangle=\frac{Z^2E_h}{n^3}.$$

The factor $l+\tfrac12$ is positive throughout the parameter range, so

$$\boxed{\;\Big\langle\frac1{r^2}\Big\rangle=\frac{Z^2}{n^3\,(l+\frac12)\,a_0^2}\;} \tag{9}$$

Equations (8) and (9) hold for all real $Z>0$ and $l>-\tfrac12$. In particular they hold for the physical states $l=0,1,\dots,n-1$ of the Hamiltonian (6). Neither the normalisation constant nor an integral over Laguerre polynomials had to be evaluated.

### A direct check and a consequence

For $n_r=0$ we have $n=l+1$ and $u^2\propto r^{2l+2}e^{-2kr}$ with $k=Z/(na_0)$. Euler's integral for the gamma function gives

$$\langle r^{-s}\rangle=(2k)^s\,\frac{\Gamma(2l+3-s)}{\Gamma(2l+3)} .$$

For $s=1$ this is $k/(l+1)=Z/(n^2a_0)$. For $s=2$ it is $4k^2/[(2l+2)(2l+1)]=k^2/[n(l+\tfrac12)]$. These values agree with (8) and (9).

For any $n_r$, the two moments fix the relative variance of $1/r$, and hence that of the potential energy:

$$\frac{\langle r^{-2}\rangle-\langle r^{-1}\rangle^2}{\langle r^{-1}\rangle^2}=\frac{n}{l+\frac12}-1=\frac{n_r+\frac12}{l+\frac12}.$$

It is independent of $Z$. Within a shell it falls from $2n-1$ at $l=0$ to $1/(2n-1)$ at $l=n-1$.

## 3. The force on a proton in $\mathrm{H}_2^+$

### The electrostatic theorem

Hold two protons at $\mathbf R_A$ and $\mathbf R_B$, a distance $R>0$ apart, and let $r_A=|\mathbf r-\mathbf R_A|$ and $r_B=|\mathbf r-\mathbf R_B|$. The electronic Hamiltonian is

$$H=T+V,\qquad T=-\frac{\hbar^2}{2m_e}\nabla^2,\qquad V=-\frac{\kappa}{r_A}-\frac{\kappa}{r_B}.$$

Let $E(R)$ be its ground-state energy. We adopt the Born–Oppenheimer description, in which the potential energy of the protons is $U(R)=E(R)+\kappa/R$ and the force on proton $A$ is defined as $\mathbf F_A=-\nabla_AU$.

By Kato's theorem, $H$ is self-adjoint on the domain of the Laplacian wherever the protons are, so (b) holds. We take as premises the standard properties of the ground state $\psi$: it is nondegenerate, can be chosen positive, is continuous in $\mathbf r$ and in the proton positions, and is bounded by one decaying exponential during small displacements of the protons. Dominated convergence then gives (a).

For (c), let $\lambda$ be a Cartesian coordinate of proton $A$. The right side of (2) is $-\kappa$ times the change of

$$\Phi(\mathbf X)=\int\frac{\psi_\lambda(\mathbf r)\,\psi_\mu(\mathbf r)}{|\mathbf r-\mathbf X|}\,d^3r$$

between the two positions $\mathbf X$ of that proton. The numerator is bounded and decays exponentially, and $|\mathbf r-\mathbf X|^{-2}$ is locally integrable in three dimensions. Hence $\Phi$ may be differentiated under the integral, and its gradient is continuous in $\mathbf X$ and $\mu$. The mean value theorem then gives (c).

At fixed electron coordinate $\mathbf r$, neither $T$ nor $r_B$ depends on $\mathbf R_A$, so

$$\nabla_AH=-\kappa\,\nabla_A\frac1{r_A}=-\kappa\,\frac{\mathbf r-\mathbf R_A}{r_A^3}.$$

Applying (3) to each coordinate and adding the repulsion of the protons, we find

$$\mathbf F_A=\kappa\int|\psi|^2\,\frac{\mathbf r-\mathbf R_A}{r_A^3}\,d^3r+\kappa\,\frac{\mathbf R_A-\mathbf R_B}{R^3}. \tag{10}$$

This is the **electrostatic theorem**. The force is the one that Coulomb's law assigns to the other proton and to a static cloud of charge density $-e|\psi|^2$.

Place $A$ at $z=-R/2$ and $B$ at $z=R/2$ on the $z$ axis. The nondegenerate, positive ground state is invariant under rotations about this axis and under $z\to-z$. The forces on the two protons are therefore axial, equal and opposite. The pull of the electron on $A$, counted positive towards $B$, is

$$f=\kappa\int|\psi|^2\,\frac{z+R/2}{r_A^3}\,d^3r . \tag{11}$$

A displacement of $A$ towards $B$ reduces $R$ by the same amount, so the $z$ component of $\mathbf F_A$ is $+dU/dR$. With the net force $F=-dU/dR$ counted positive for repulsion, (10) becomes

$$\frac{dE}{dR}=f,\qquad F=\frac{\kappa}{R^2}-f . \tag{12}$$

Equilibrium requires $f=\kappa/R^2$. Two spherical clouds, each centred on one proton and carrying half the electron's charge, cannot meet this condition. By Gauss's law the cloud around $A$ exerts no force on $A$, and the cloud around $B$ gives $f\le\kappa/(2R^2)$. The density at equilibrium must therefore differ from such a sum.

### The slope from scaling

The map $\psi(\mathbf r)\mapsto R^{3/2}\psi(R\mathbf x)$ is unitary and puts the protons at fixed points in the variable $\mathbf x=\mathbf r/R$. It turns the Hamiltonian into $T_1/R^2+V_1/R$, where $T_1$ and $V_1$ do not depend on $R$. The domain is again fixed, and the Schwarz argument for linear families applies to each term. The derivative of this operator is $-2T_1/R^3-V_1/R^2$, so (3) gives

$$\frac{dE}{dR}=-\frac{2\langle T\rangle+\langle V\rangle}{R}. \tag{13}$$

For the eigenstate, the electrostatic integral (11) and the combination of energies (13) must be equal.

## 4. Numerical illustration: the force at three separations

We now measure lengths in $a_0$, energies in $E_h$ and forces in $E_h/a_0$, which is 8.24 × 10⁻⁸ N. In these units $\kappa=1$. Introduce the prolate spheroidal coordinates

$$\xi=\frac{r_A+r_B}{R}\ge1,\qquad \eta=\frac{r_A-r_B}{R}\in[-1,1].$$

Then $r_A=R(\xi+\eta)/2$, $r_B=R(\xi-\eta)/2$ and $z=R\xi\eta/2$. After integration over the azimuth, the volume element is $(\pi R^3/4)(\xi^2-\eta^2)\,d\xi\,d\eta$. The potential, and the squared gradient of a real axially symmetric function, are

$$V=-\frac{4\xi}{R(\xi^2-\eta^2)},\qquad |\nabla\phi|^2=\frac{4\,[(\xi^2-1)(\partial_\xi\phi)^2+(1-\eta^2)(\partial_\eta\phi)^2]}{R^2(\xi^2-\eta^2)}.$$

As a model of the ground state we take the lowest Ritz function $\chi=\sum_ac_a\phi_a$ in the 15 functions

$$\phi_a=(\xi-1)^i\,\eta^{2j}\,e^{-p(\xi-1)},\qquad i=0,\dots,4,\quad j=0,1,2,$$

with an assumed exponent $p$ = 1.5. The even powers of $\eta$ build in the reflection symmetry. After the common factor $\pi R^3/4$ is cancelled, the Ritz equations are

$$\Big(\frac{\mathsf K}{R^2}-\frac{\mathsf C}{R}\Big)c=\bar E\,\mathsf S\,c,\qquad c^{\mathsf T}\mathsf S\,c=1,$$

with

$$\mathsf S_{ab}=\iint(\xi^2-\eta^2)\,\phi_a\phi_b\,d\xi\,d\eta,\qquad \mathsf C_{ab}=4\iint\xi\,\phi_a\phi_b\,d\xi\,d\eta,$$

$$\mathsf K_{ab}=2\iint\big[(\xi^2-1)\,\partial_\xi\phi_a\,\partial_\xi\phi_b+(1-\eta^2)\,\partial_\eta\phi_a\,\partial_\eta\phi_b\big]\,d\xi\,d\eta .$$

Each entry is a sum of products of the integrals $\int_0^\infty s^qe^{-2ps}ds=q!/(2p)^{q+1}$, where $s=\xi-1$, and $\int_{-1}^1\eta^{2q}d\eta=2/(2q+1)$. None of the three matrices depends on $R$. Equation (5) therefore gives the slope of the Ritz energy in the form (13):

$$\frac{d\bar E}{dR}=c^{\mathsf T}\Big(-\frac{2\,\mathsf K}{R^3}+\frac{\mathsf C}{R^2}\Big)c . \tag{14}$$

The pull of the model charge cloud follows from (11) with $z+R/2=R(1+\xi\eta)/2$:

$$\bar f=\frac4{R^2}\int_1^\infty d\xi\int_{-1}^1d\eta\;\chi^2\,\frac{(1+\xi\eta)(\xi-\eta)}{(\xi+\eta)^2}. \tag{15}$$

The decomposition

$$\frac{(1+\xi\eta)(\xi-\eta)}{(\xi+\eta)^2}=\frac{2\xi(1-\xi^2)}{(\xi+\eta)^2}+\frac{3\xi^2-1}{\xi+\eta}-\xi$$

reduces the $\eta$ integral to polynomials in $\xi$ and the logarithm $\ln[(\xi+1)/(\xi-1)]$. The remaining integral over $\xi$ is done by quadrature.

At fixed $\mathbf r$ the basis functions change when a proton moves. Hence (14) and (15) differ by the residual term of (4), and their comparison tests the model function. If we keep the single function $i=j=0$, then at $R$ = 2.0 the slope is 0.214 while the pull is 0.370. The proton repulsion, 0.250, lies between these values, so the two methods give net forces of opposite sign for this trial function.

With all 15 functions the results are as follows.

| $R$ | Energy $\bar E$ | Slope, (14) | Pull $\bar f$, (15) | Repulsion $1/R^2$ | Net force $1/R^2-\bar f$ |
|---|---|---|---|---|---|
| 1.5 | -1.2490 | 0.3413 | 0.3414 | 0.4444 | 0.1031 |
| 2.0 | -1.1026 | 0.2503 | 0.2503 | 0.2500 | -0.0003 |
| 2.5 | -0.9938 | 0.1887 | 0.1889 | 0.1600 | -0.0289 |

The largest relative difference between slope and pull in the table is 6.0 × 10⁻⁴, so the model function satisfies the eigenstate relation $dE/dR=f$ of (12) to that accuracy at these separations.

At $R$ = 1.5 $a_0$ the repulsion exceeds the pull of the cloud, and each proton is pushed outwards with a force of 8.49 × 10⁻⁹ N. At $R$ = 2.5 $a_0$ the pull is the larger, and each proton is drawn inwards with a force of 2.38 × 10⁻⁹ N. The net force of the model thus changes from repulsive to attractive between these separations. At $R$ = 2.0 $a_0$ the cloud pulls each proton inwards with 2.062 × 10⁻⁸ N against a repulsion of 2.060 × 10⁻⁸ N, and the two electrostatic forces balance to better than one part in a hundred.